# Charging Energy of a 10 nm Sphere in a GaAs-Like Medium

Before calculating the current through a small island, one must decide how to describe its charge. If adding an electron costs much more than the thermal energy $kT$, the calculation must follow states with 0, 1, 2, … extra electrons. If it costs much less, a continuous average charge may do. The decision hangs on the charging energy, estimated here for a sphere of radius $R=10$ nm in a medium of relative permittivity $\epsilon_r=12.9$.

## The estimate on the back of an envelope

Two electron charges a distance $R$ apart in the medium repel with energy $e^2/(4\pi\epsilon_0\epsilon_r R)$. With $e^2/(4\pi\epsilon_0)=1440$ meV nm,

$$
U\approx\frac{1440\ \text{meV nm}}{12.9\times 10\ \text{nm}}\approx 11.2\ \text{meV}.
$$

This leaves two questions open: which energy difference $U$ is, and whether $R$ is the right distance. The first is settled by electrostatics. The second depends on whether the island behaves as a conductor or as a quantum dot holding a few electrons.

## The conducting sphere

Take a conducting sphere, initially neutral, in an unbounded, uniform, insulating medium with $\epsilon=\epsilon_0\epsilon_r$. Let it carry $N$ extra electrons. The charge settles on the surface and the interior field vanishes, so the permittivity inside plays no part. Gauss's law gives the magnitude of the field outside,

$$
4\pi r^2\,\epsilon E=Ne
\quad\Rightarrow\quad
E(r)=\frac{Ne}{4\pi\epsilon r^2}.
$$

Integrating from $R$ to infinity gives the magnitude of the potential, $Ne/(4\pi\epsilon R)$. The capacitance, charge divided by potential, is therefore

$$
C=4\pi\epsilon_0\epsilon_r R=14.35\ \text{aF}.
$$

The stored energy is the integral of the field energy density $\epsilon E^2/2$:

$$
W(N)=\int_R^\infty\frac{\epsilon}{2}\left(\frac{Ne}{4\pi\epsilon r^2}\right)^2 4\pi r^2\,dr
=\frac{N^2e^2}{8\pi\epsilon}\int_R^\infty\frac{dr}{r^2}
=\frac{N^2e^2}{2C}.
$$

The electrostatic cost of the $N$th electron is

$$
\mu(N)=W(N)-W(N-1)=\frac{e^2}{2C}\left[N^2-(N-1)^2\right]
=\left(N-\tfrac12\right)\frac{e^2}{C}.
$$

Any fixed binding energy per electron shifts every $\mu(N)$ equally and cancels from the spacing

$$
U=\mu(N+1)-\mu(N)=\frac{e^2}{C}=11.2\ \text{meV}.
$$

The term "charging energy" is used both for $e^2/C$ and for $e^2/(2C)$. The figure of 11 meV belongs to the first, the step between successive addition energies. Charging the neutral sphere with its first electron costs half as much, 5.6 meV. In numbers, $W=5.58$, 22.33 and 50.23 meV for one, two and three electrons. The second electron costs $22.33-5.58=16.75$ meV, which is 11.2 meV more than the first.

## What temperature does to the decision

Suppose the sphere exchanges electrons with a reservoir whose level makes the neutral state the energy minimum, with adding and removing an electron equally costly. A state with $n$ extra electrons, negative $n$ meaning missing ones, then has energy $Un^2/2$ and weight $\exp[-Un^2/(2kT)]$. This treats the sphere as a metal with closely spaced levels.

When $kT\ll U$, the leading departures from neutrality are $n=\pm1$, with total probability about $2\exp[-U/(2kT)]$. At 4.2 K, where $kT=0.362$ meV, the full sum gives $4\times10^{-7}$. The charge is sharply defined.

When $kT\gg U$, the weight changes slowly from one integer to the next and the sums become integrals:

$$
\langle n^2\rangle\approx
\frac{\int n^2e^{-Un^2/(2kT)}\,dn}{\int e^{-Un^2/(2kT)}\,dn}
=\frac{kT}{U}.
$$

At 300 K, $kT=25.9$ meV and the variance is 2.3. The sphere is charged 74% of the time. At 77 K the variance from the discrete sum is 0.594, already equal to $kT/U$ to three digits, yet the sphere is neutral about half the time. The variance can thus match the continuous result while a single integer state still holds half the probability.

A gate can move the energy minimum to $n_g$, so that the energy becomes $U(n-n_g)^2/2$. At $n_g=1/2$ the states $n=0$ and $n=1$ are degenerate, and the charge fluctuates between them even at low temperature. The 4.2 K result applies to a minimum at an integer.

Whether steps appear as the gate is swept depends on how closely the average charge follows $n_g$. Poisson summation of the weights gives, when $\exp(-2\pi^2kT/U)\ll1$,

$$
\langle n\rangle-n_g\approx-\frac{4\pi kT}{U}\,e^{-2\pi^2kT/U}\sin(2\pi n_g).
$$

At 77 K this is at most $6\times10^{-5}$, so the steps in the average charge are already washed out, and at 300 K they are smaller still. This concerns the average charge, not the current. For sequential tunnelling through two junctions, the zero-bias conductance relative to its ohmic value is the thermal average of $x/(e^x-1)$ over the charge states, with $x=U(n+\frac12-n_g)/kT$. For $kT\gg U$ this is $1-U/(6kT)$. The conductance is still reduced by about 7% at 300 K and by about a quarter at 77 K.

Tunnelling also blurs the charge. Through a resistance $R_t$ the charge relaxes in a time $R_tC$, giving an energy width of order $\hbar/(R_tC)$. Requiring this to be much less than $e^2/C$ gives $R_t\gg\hbar/e^2$, which is the resistance quantum $h/e^2=25.8$ kΩ divided by $2\pi$. For $R_t=1$ MΩ the width is 0.046 meV, or 0.4% of $U$.

## When the sphere is not isolated

Place a grounded conducting plane a distance $d$ from the sphere's centre, in the same medium. Its effect on a charge $Q$ on the sphere is that of an opposite charge behind the plane, at distance $2d$ from the centre. The sphere's own charge lies at distance $R$ from the centre however it is spread over the surface. To leading order in $R/(2d)$, the potential at the centre, and hence of the whole conductor, is

$$
\phi=\frac{Q}{4\pi\epsilon}\left(\frac1R-\frac1{2d}\right),
\qquad
\frac{U_{\rm plane}}{U}\approx1-\frac{R}{2d}.
$$

For $d=30$ nm the factor is $1-10/60=0.833$.

The correction to this estimate follows from repeated images. Start with unit charge at the centre, $q_0=1$, $x_0=0$, where $x$ is measured towards the plane. Charge $q_j$ at $x_j$ has a mirror charge $-q_j$ at distance $D_j=2d-x_j$ from the centre. To cancel the mirror charge's potential on the sphere, add

$$
q_{j+1}=q_j\frac{R}{D_j}\quad\text{at}\quad x_{j+1}=\frac{R^2}{D_j}.
$$

This works because, for a surface point at angle $\theta$ from the axis,

$$
R^2+x_{j+1}^2-2Rx_{j+1}\cos\theta
=\frac{R^2}{D_j^2}\left(R^2+D_j^2-2RD_j\cos\theta\right),
$$

so the distances to the two charges have the fixed ratio $R/D_j$. The sphere's potential remains that of $q_0$ alone, while its charge grows to $\sum_j q_j$. Hence $U_{\rm plane}/U=1/\sum_jq_j=0.8325$, and $U_{\rm plane}=9.3$ meV. The leading-order estimate is off by 0.1%.

## When the island is flattened

Let the conductor be a spheroid with two long semi-axes $a$ and a short one $b$, and write $f=\sqrt{a^2-b^2}$. Its surface charge can be found by stretching a uniformly charged sphere, each element of charge moving with the surface. On a uniform sphere the charge is evenly distributed in $\mu=\cos\theta$. After stretching, it lies at height $b\mu$ and distance $a\sqrt{1-\mu^2}$ from the short axis. At height $z$ on that axis,

$$
\phi(z)=\frac{Q}{4\pi\epsilon}\,\frac12\int_{-1}^{1}
\frac{d\mu}{\sqrt{a^2(1-\mu^2)+(b\mu-z)^2}}.
$$

Completing the square under the root gives

$$
a^2+z^2-2bz\mu-f^2\mu^2
=A^2-\left(f\mu+\frac{bz}{f}\right)^2,
\qquad A=\frac{a\sqrt{f^2+z^2}}{f}.
$$

The integral is therefore an arcsine:

$$
\frac1f\left[\arcsin\frac{f\mu+bz/f}{A}\right]_{-1}^{1}.
$$

Define $\sin\beta=b/a$, so $\cos\beta=f/a$, and $\tan\theta_z=z/f$. The arguments at the upper and lower limits become $\cos(\beta-\theta_z)$ and $-\cos(\beta+\theta_z)$. For $|z|\le b$ we have $|\theta_z|\le\beta$, and the bracket is

$$
\left[\tfrac{\pi}{2}-(\beta-\theta_z)\right]+\left[\tfrac{\pi}{2}-(\beta+\theta_z)\right]=\pi-2\beta .
$$

The height $z$ has dropped out. Near the centre an axially symmetric solution of Laplace's equation has the form $\sum_l c_l r^lP_l(\cos\theta)$, which on the axis is $\sum_l c_lz^l$. A constant axis value removes every term with $l\ge1$. The potential is thus constant near the centre and, being analytic in the charge-free interior, throughout it. The stretched layer is the conductor's charge, and since $\pi/2-\beta=\arccos(b/a)$,

$$
U_{\rm flat}=\frac{e^2}{4\pi\epsilon}\,\frac{\arccos(b/a)}{f}.
$$

As $b\to a$, $\arccos(b/a)\to f/a$ and the sphere is recovered. As $b\to0$, the result tends to $\pi/2$ times that of a sphere of radius $a$. For $a=10$ nm and $b=2.5$ nm, $U_{\rm flat}=15.2$ meV, 36% above the sphere of the same lateral radius.

## A dot with two electrons

In a semiconductor dot holding a few electrons, the charge follows the orbitals and fills the interior. Consider a spherical hard-wall dot with effective mass $m$ and the same permittivity inside and outside. With $x=r/R$, the lowest orbital has radial probability density $p(x)=2\sin^2\pi x$. Two electrons of opposite spin can share it.

The average of $1/r_{12}$ over the directions of two spherical shells is one over the larger radius. To first order in the repulsion, the pair energy is therefore

$$
\frac{J}{U}=\int_0^1\!\!\int_0^1\frac{p(x)p(x')}{\max(x,x')}\,dx\,dx'.
$$

Since $1/\max(x,x')>1$ inside the sphere, $J$ must exceed $U$. The regions $x'<x$ and $x'>x$ contribute equally. The probability inside $x$ is $\int_0^xp\,dx'=x-\sin(2\pi x)/(2\pi)$, so

$$
\frac JU=2\int_0^1(1-\cos2\pi x)\left(1-\frac{\sin2\pi x}{2\pi x}\right)dx.
$$

The integral of $1-\cos2\pi x$ is 1. With $\mathrm{Si}(y)=\int_0^y(\sin t/t)\,dt$, the integral of $\sin(2\pi x)/(2\pi x)$ is $\mathrm{Si}(2\pi)/(2\pi)$. In the cross term, $\cos2\pi x\sin2\pi x=\frac12\sin4\pi x$ gives $\mathrm{Si}(4\pi)/(4\pi)$. Thus

$$
\frac JU=2-\frac{1}{\pi}\left[\mathrm{Si}(2\pi)-\tfrac12\mathrm{Si}(4\pi)\right]=1.786,
\qquad J=19.9\ \text{meV}.
$$

If $E_s$ is the orbital energy, the one- and two-electron energies are $E_s$ and $2E_s+J$. The addition step is $(E_s+J)-E_s=J$. It takes the place of $U$, and the envelope estimate is low by nearly a factor of two.

## The cost of the next orbital

The third electron must enter a p orbital. With $\rho=kr$, the regular radial functions are $\sin\rho$ for s and $\sin\rho/\rho-\cos\rho$ for p. The latter satisfies $-u''+2u/\rho^2=u$, as two differentiations confirm. Vanishing at the wall requires $kR=\pi$ for s and $\tan kR=kR$, or $kR=4.493$, for p. For a mass of 0.067 free-electron masses, $\hbar^2/(2m)=568.7$ meV nm², and

$$
E_p-E_s=\frac{568.7}{10^2}\left(4.493^2-\pi^2\right)\text{meV}\approx58.7\ \text{meV}.
$$

This gap is about five times $U$. The third electron costs $E_p+2J_{sp}-K_{sp}$, where $J_{sp}$ is its direct repulsion with one s electron and $K_{sp}$ the exchange energy with the s electron of the same spin. The second cost $E_s+J$, so the full addition step is $E_p-E_s+2J_{sp}-K_{sp}-J$. Two s–p repulsions stand against one s–s repulsion, so the repulsion terms do not simply cancel; they are not evaluated here.

The gap scales as $1/R^2$, but $U$ and $J$ scale as $1/R$. In this hard-wall model the gap equals $J$ at $R=10\times58.7/19.9\approx29$ nm and equals $U$ at about 53 nm. As the gap falls towards $J$, first-order repulsion in a fixed orbital loses accuracy.

At 10 nm its error can be sized. The second-order energy is a sum of squared couplings divided by excitation energies, so its magnitude is at most the variance of the repulsion divided by the lowest coupled excitation energy. The repulsion conserves total angular momentum, which forbids exciting one electron from s to p. Exciting both to p costs $2\times58.7=117$ meV. Exciting one to the second s level costs $(2^2-1)E_s=3\times56.1=168$ meV, which is more.

For the variance, the directional average of $1/r_{12}^2$ is $\ln[(r+r')/|r-r'|]/(2rr')$. Averaging this numerically over the orbital gives $\langle(R/r_{12})^2\rangle=4.915$. Hence

$$
|E^{(2)}|\le\frac{(4.915-1.786^2)U^2}{117\ \text{meV}}\approx1.8\ \text{meV}.
$$

The second-order lowering is thus less than 10% of $J$. This does not bound the higher orders.

A finite barrier softens the confinement. Take a height of 300 meV and the same mass on both sides. Matching the s orbital to a decaying exponential requires $k\cot kR=-\kappa$, with $\kappa$ the decay constant outside. The p orbital is matched in the same way to $e^{-\kappa r}[1+1/(\kappa r)]$. The levels become 43.1 and 87.6 meV, their gap 44.5 meV, and the repulsion $J=17.4$ meV. Only 1.9% of the s probability lies outside, but the orbital also spreads inside: $k=\sqrt{43.1/568.7}=0.275$ nm⁻¹ puts the maximum of $p$ at $\pi/(2k)=5.7$ nm instead of 5.0 nm.

## Comparison and the real case

The envelope value equals the addition step of the isolated conducting sphere. For two electrons in the finite-barrier dot, the corresponding step is 17 meV to first order. At 4.2 K both are far above $kT$, and integer charge states are needed. The charge is sharply fixed when the reservoir level lies well between addition energies, and moves between two neighbouring integers when the level meets one of them. At 300 K both are below $kT$. The dot's level gap is then still about 1.7 times $kT$, so its level energies enter the thermal average. The p shell holds six states, however, and with direct repulsion only the average charge shows no plateau at two electrons at 300 K; at 77 K a partial plateau appears.

The mass and permittivity are those of GaAs, and the barrier is a rough value for an InGaAs-type dot in GaAs. The mass in such a dot is lighter, which would widen the level gap; the size of this effect is not computed here. Epitaxial dots of this kind are typically flattened, often only a few nanometres high, so a sphere 20 nm across is untypically tall. Real devices also have contacts or doped layers nearby. In the conducting model, with the lateral radius held at 10 nm, the flattening considered above raises the step by 36%; for the sphere, the plane at 30 nm lowers it by 17%. If the polar lattice could not follow the charge, the high-frequency permittivity, roughly 10.9, would give 13.2 meV for the sphere. One electron's surface field is 0.011 MV/cm, well below the rough breakdown field of GaAs, a few tenths of a MV/cm. Strain, unequal masses, nonparabolic bands and a permittivity step at the boundary are left out. The numerical output below gives the values behind these comparisons.

## Computed values

```
Sphere radius: 10.0 nm
Relative permittivity: 12.9
e^2/(4 pi eps0): 1440.0 meV nm
Capacitance: 14.35 aF
Addition-energy step U = e^2/C: 11.16 meV
First-electron energy e^2/(2C): 5.58 meV
Field energy with 1 electron(s): 5.58 meV
Field energy with 2 electron(s): 22.33 meV
Field energy with 3 electron(s): 50.23 meV
Surface field of one electron: 0.0112 MV/cm
T = 4.2 K: kT = 0.362 meV, kT/U = 0.0324
  probability of n not 0: 4.02e-07, var n: 4.02e-07
T = 77.0 K: kT = 6.635 meV, kT/U = 0.5944
  probability of n not 0: 0.483, var n: 0.594
T = 300.0 K: kT = 25.852 meV, kT/U = 2.3160
  probability of n not 0: 0.738, var n: 2.32
Plane distance from centre: 30.0 nm
Plane factor, leading order: 0.8333
Plane factor, image series: 0.8325
U with plane, image series: 9.29 meV
Flattened dot semi-axes: 10.0 and 2.5 nm
U of flattened conductor: 15.20 meV
Tunnel resistance: 1.0 Mohm
Resistance quantum h/e^2: 25.81 kohm
Lifetime broadening hbar/(R_t C): 0.0459 meV
High-frequency permittivity (rough): 10.9
U with that permittivity: 13.21 meV
Effective mass ratio (rough): 0.067
hbar^2/(2m): 568.7 meV nm^2
Hard-wall repulsion ratio J/U: 1.7861
Hard-wall repulsion J: 19.94 meV
First root of tan x = x above zero: 4.4934
Hard-wall s and p levels: 56.12, 114.82 meV
Hard-wall s-p gap: 58.69 meV
Mean of (R/r12)^2: 4.9150
Variance of pair repulsion: 214.9 meV^2
Second-order lowering, upper bound: 1.83 meV
Barrier height (rough): 300 meV
Finite-barrier s and p levels: 43.09, 87.64 meV
Finite-barrier s-p gap: 44.55 meV
Finite-barrier repulsion J: 17.37 meV
Probability outside the dot: 0.0186
```
